# Self-heating of thin-film transistors: spreading resistance and current feedback: a numerical check

```python
"""
Self-heating of a thin-film transistor on a poorly conducting substrate.
Result under test: the mean channel temperature rise is R*P, where R is the
spreading resistance of a uniformly heated L x W rectangle, corrected by
-ln(2)/(2 pi k H) for a cold back face at depth H.  With activated mobility
(energy E, eps = E/(kB T0)), the current is raised by a fraction delta when
the isothermal power is
    P0 = (T0/R) * l / ((1+delta)*(eps-l)),   l = ln(1+delta).
Symbols: k thermal conductivity, T0 back-face temperature, G sheet thermal
conductance of a gate metal buried at depth t_ins.  SI units internally.
"""
import numpy as np
from scipy.constants import k as kB, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

L, W, H = 10e-6, 100e-6, 500e-6
k_sub, T0 = 1.0, 300.0
t_ins, G_gate = 200e-9, 1e-5
mobility, cap, V_ov, V_D = 1e-3, 2e-4, 10.0, 20.0
E_act, delta = 0.050 * q_e, 0.10
eps = E_act / (kB * T0)


def rectangle_resistance(length, width):
    """Closed form for a half-space, uniform heat, mean temperature."""
    d = np.hypot(length, width)
    return (np.arcsinh(width / length) / width
            + np.arcsinh(length / width) / length
            + (length**3 + width**3 - d**3)
            / (3 * length**2 * width**2)) / (np.pi * k_sub)


# Quadrature in u = wavevector * side / 2 for the weight (sin u / u)^2.
# Far out, sin^2 is replaced by its average 1/2.
n_periods = 40
edges_low = np.pi * 2.0 ** np.arange(-30, 1)
edges_mid = np.pi * np.arange(2, n_periods + 1)
edges_high = np.pi * n_periods * 2.0 ** np.arange(1, 19)
edges = np.concatenate([edges_low, edges_mid, edges_high])
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
centre = (edges[1:] + edges[:-1]) / 2
u = (centre[:, None] + half[:, None] * gx).ravel()
du = (half[:, None] * gw).ravel()
sin_squared = np.where(u < np.pi * n_periods, np.sin(u)**2, 0.5)
mode_weight = du * sin_squared / u**2


def fourier_resistance(length, width, depth=np.inf, sheet=0.0):
    """Heat equation solved mode by mode, with an optional buried sheet."""
    K = np.hypot((2 * u / length)[:, None], (2 * u / width)[None, :])
    below = 1 / (k_sub * K / np.tanh(K * (depth - t_ins)) + sheet * K**2)
    th = np.tanh(K * t_ins)
    surface = (below + th / (k_sub * K)) / (1 + below * k_sub * K * th)
    total = mode_weight @ surface @ mode_weight
    return 4 * total / (np.pi**2 * length * width)


# Spreading resistance and back-face correction
R_half = rectangle_resistance(L, W)
R_half_fourier = fourier_resistance(L, W)
assert abs(R_half_fourier / R_half - 1) < 1e-4
R_slab_fourier = fourier_resistance(L, W, H)
back_shift = -np.log(2) / (2 * np.pi * k_sub * H)
assert abs((R_slab_fourier - R_half_fourier) / back_shift - 1) < 0.01
R = R_half + back_shift
R_log = (np.log(2 * W / L) + 0.5) / (np.pi * k_sub * W)
R_gate = fourier_resistance(L, W, H, G_gate)
R_half_gate = fourier_resistance(L, W, H, G_gate / 2)
assert R_gate < R_half_gate < R_slab_fourier


def line_resistance(x, length, width):
    """Mean channel rise per watt when all heat enters along line x."""
    def kernel(s):
        return 2 / width**2 * (width * np.arcsinh(width / s)
                               - np.hypot(s, width) + s)
    parts = [quad(kernel, 0, s, epsabs=0, epsrel=1e-9)[0]
             for s in (x, length - x) if s > 0]
    return sum(parts) / (2 * np.pi * k_sub * length)


nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2
R_average = sum(w * line_resistance(L * s, L, W)
                for s, w in zip(nodes, weights))
assert abs(R_average / R_half - 1) < 1e-3
wide = 1000 * L
log_wide = np.log(2 * wide / L)
unit = 1 / (np.pi * k_sub * wide)
assert abs(rectangle_resistance(L, wide) / (unit * (log_wide + .5)) - 1) < 2e-4
assert abs(line_resistance(L, L, wide) / (unit * log_wide) - 1) < 2e-4
assert abs(line_resistance(L / 2, L, wide)
           / (unit * (log_wide + np.log(2))) - 1) < 2e-4

# In saturation heat is uniform in channel potential; the excess drain
# voltage is dissipated at the drain edge.
R_edge = line_resistance(L, L, W) + back_shift
R_centre = line_resistance(L / 2, L, W) + back_shift
R_channel = sum(w * line_resistance(L * (1 - (1 - v)**2), L, W)
                for v, w in zip(nodes, weights)) + back_shift
R_sat = (V_ov * R_channel + (V_D - V_ov) * R_edge) / V_D
assert R_edge < R_sat < R_centre


def gain(theta, activation=eps):
    return np.exp(activation * theta / (T0 + theta))


# Which temperature average controls the current?  Integrate the channel
# equation with a temperature that rises linearly from source to drain.
V_test = 8.0


def rise_profile(x):
    return 10 + 30 * x / L


def channel_end(current):
    sol = solve_ivp(lambda v, x: W * mobility * gain(rise_profile(x)) * cap
                    * (V_ov - v) / current, (0, V_test), [0.0],
                    rtol=1e-9, atol=1e-14)
    return sol.y[0, -1] - L


I_cold = W / L * mobility * cap * (V_ov * V_test - V_test**2 / 2)
I_profile = brentq(channel_end, 0.8 * I_cold, 2 * I_cold, xtol=1e-13)
I_area = I_cold * gain(rise_profile(L / 2))
v_nodes = V_test * nodes
x_nodes = L * (V_ov * v_nodes - v_nodes**2 / 2) / (V_ov * V_test - V_test**2 / 2)
I_power = I_cold * gain(weights @ rise_profile(x_nodes))
error_area = I_area / I_profile - 1
error_power = I_power / I_profile - 1
assert abs(error_area) < 4e-3
assert abs(error_power) > 1e-2

# Self-consistent device in ideal saturation
I0 = W / (2 * L) * mobility * cap * V_ov**2
P0 = I0 * V_D


def solve_rise(power0, resistance):
    return brentq(lambda th: th - resistance * power0 * gain(th),
                  0, resistance * power0 * np.exp(eps) + 1, xtol=1e-11)


l_delta = np.log(1 + delta)
P0_star = T0 / R * l_delta / ((1 + delta) * (eps - l_delta))
theta_star = solve_rise(P0_star, R)
assert abs(gain(theta_star) - (1 + delta)) < 1e-8
V_star = P0_star / I0
assert V_star > V_ov

theta = solve_rise(P0, R)
I_hot = I0 * gain(theta)
a_hot = E_act / (kB * (T0 + theta)**2)
loop = a_hot * R * I_hot * V_D
g_thermal = a_hot * R * I_hot**2 / (1 - loop)
dv = 1e-3
g_difference = I0 * (gain(solve_rise(I0 * (V_D + dv), R))
                     - gain(solve_rise(I0 * (V_D - dv), R))) / (2 * dv)
assert abs(g_difference / g_thermal - 1) < 1e-5


def most_solutions(activation):
    """Largest number of steady states found over a range of powers."""
    t = np.geomspace(1e-3, 100, 4001)
    counts = []
    for p in np.geomspace(0.02, 0.5, 400):
        f = t - p * np.exp(activation * t / (1 + t))
        counts.append(np.count_nonzero(f[1:] * f[:-1] < 0))
    return max(counts)


states_below, states_above = most_solutions(3.9), most_solutions(4.5)
assert states_below == 1 and states_above == 3

print(f"Channel L, W; substrate H: {L*1e6:.0f}, {W*1e6:.0f}; {H*1e6:.0f} um")
print(f"Substrate conductivity: {k_sub:.1f} W/(m K)")
print(f"Back-face temperature: {T0:.0f} K")
print(f"Insulator thickness: {t_ins*1e9:.0f} nm")
print(f"Gate sheet thermal conductance: {G_gate:.1e} W/K")
print(f"Mobility at T0: {mobility*1e4:.1f} cm^2/(V s)")
print(f"Gate capacitance: {cap:.1e} F/m^2")
print(f"Overdrive, drain voltage: {V_ov:.1f}, {V_D:.1f} V")
print(f"Activation energy: {E_act/q_e*1e3:.1f} meV; eps = {eps:.4f}")
print(f"Half-space R, closed form: {R_half:.1f} K/W")
print(f"Half-space R, Fourier: {R_half_fourier:.1f} K/W")
print(f"Half-space R, logarithmic limit: {R_log:.1f} K/W")
print(f"Back-face correction: {back_shift:.1f} K/W")
print(f"Substrate R, formula: {R:.1f} K/W")
print(f"Substrate R, Fourier: {R_slab_fourier:.1f} K/W")
print(f"R, all heat at drain edge: {R_edge:.1f} K/W")
print(f"R, all heat on centre line: {R_centre:.1f} K/W")
print(f"R, saturated heat distribution: {R_sat:.1f} K/W")
print(f"R, uniform heat with gate sheet: {R_gate:.1f} K/W")
print(f"Current error using area-mean T: {100*error_area:.2f} %")
print(f"Current error using power-weighted T: {100*error_power:.2f} %")
print(f"Isothermal current: {I0*1e6:.2f} uA")
print(f"Isothermal power: {P0*1e3:.3f} mW")
print(f"Rise without feedback: {R*P0:.2f} K")
print(f"Small-signal parameter E R P0/(kB T0^2): {eps*R*P0/T0:.4f}")
for name, res in (("uniform heat", R), ("saturated heat", R_sat),
                  ("gate sheet", R_gate)):
    th = solve_rise(P0, res)
    print(f"With feedback, {name}: rise {th:.2f} K, I/I0 {gain(th):.4f}")
print(f"Hot current, uniform heat: {I_hot*1e6:.2f} uA")
print(f"Hot power, uniform heat: {I_hot*V_D*1e3:.3f} mW")
print(f"Chosen current enhancement: {100*delta:.0f} %")
print(f"Rise at this enhancement: {theta_star:.2f} K")
print(f"Isothermal power at threshold: {P0_star*1e3:.3f} mW")
print(f"Actual power at threshold: {(1+delta)*P0_star*1e3:.3f} mW")
print(f"Drain voltage at threshold: {V_star:.2f} V")
for name, res in (("saturated heat", R_sat), ("gate sheet", R_gate)):
    print(f"Threshold drain voltage, {name}: {V_star*R/res:.2f} V")
print(f"Loop gain at operating point: {loop:.4f}")
print(f"Thermal output conductance: {g_thermal*1e6:.3f} uS")
print(f"Most steady states, eps=3.9: {states_below}; eps=4.5: {states_above}")
print(f"Fixed isothermal power per width: {P0/W:.1f} W/m")
for width in (20e-6, 100e-6, 200e-6):
    rise = fourier_resistance(L, width, H) * P0 / W * width
    print(f"No-feedback rise at W = {width*1e6:.0f} um: {rise:.2f} K")
print("success")
```

Running it gives:

```
Channel L, W; substrate H: 10, 100; 500 um
Substrate conductivity: 1.0 W/(m K)
Back-face temperature: 300 K
Insulator thickness: 200 nm
Gate sheet thermal conductance: 1.0e-05 W/K
Mobility at T0: 10.0 cm^2/(V s)
Gate capacitance: 2.0e-04 F/m^2
Overdrive, drain voltage: 10.0, 20.0 V
Activation energy: 50.0 meV; eps = 1.9341
Half-space R, closed form: 11232.0 K/W
Half-space R, Fourier: 11232.0 K/W
Half-space R, logarithmic limit: 11127.3 K/W
Back-face correction: -220.6 K/W
Substrate R, formula: 11011.4 K/W
Substrate R, Fourier: 11011.6 K/W
R, all heat at drain edge: 9471.6 K/W
R, all heat on centre line: 11600.3 K/W
R, saturated heat distribution: 10102.1 K/W
R, uniform heat with gate sheet: 7269.2 K/W
Current error using area-mean T: 0.24 %
Current error using power-weighted T: 2.07 %
Isothermal current: 100.00 uA
Isothermal power: 2.000 mW
Rise without feedback: 22.02 K
Small-signal parameter E R P0/(kB T0^2): 0.1420
With feedback, uniform heat: rise 25.65 K, I/I0 1.1645
With feedback, saturated heat: rise 23.22 K, I/I0 1.1490
With feedback, gate sheet: rise 16.04 K, I/I0 1.1031
Hot current, uniform heat: 116.45 uA
Hot power, uniform heat: 2.329 mW
Chosen current enhancement: 10 %
Rise at this enhancement: 15.55 K
Isothermal power at threshold: 1.284 mW
Actual power at threshold: 1.412 mW
Drain voltage at threshold: 12.84 V
Threshold drain voltage, saturated heat: 13.99 V
Threshold drain voltage, gate sheet: 19.45 V
Loop gain at operating point: 0.1403
Thermal output conductance: 0.950 uS
Most steady states, eps=3.9: 1; eps=4.5: 3
Fixed isothermal power per width: 20.0 W/m
No-feedback rise at W = 20 um: 12.92 K
No-feedback rise at W = 100 um: 22.02 K
No-feedback rise at W = 200 um: 25.89 K
success
```
